**Barrett permittivity at zero temperature, tested against an averaged quantum force**

The Barrett law $\varepsilon(T)=C/[(T_1/2)\coth(T_1/2T)-T_0]$ gives $\varepsilon(0)=20000$ for $C=90000$ K, $T_1=80$ K and $T_0=35.5$ K. Here $C$ is the Curie constant, $k_BT_1$ is the fluctuation quantum and $T_0$ is the classical transition temperature. The program diagonalizes a harmonic oscillator on a grid, averages the force $-au+bu^3$ over its thermal density, and asserts that the resulting permittivity agrees with the law at 0 K and at five temperatures from 4 to 300 K. It also asserts the low- and high-temperature expansions, the sensitivity to $T_0$, and the loss of stability at $T_0$ when the fluctuations are classical. For the neglected effects, it asserts that the integral over a dispersing branch agrees with a sum over grid points, and that the differential permittivity is halved at the derived field. The output shows a loss of permittivity at 10 K of 0.59 % for the single frequency and 8 % for a dispersing branch with an assumed, fixed gap of 20 K. The second figure is a rough estimate, since it changes by several percentage points with the gap and the shape of the branch. The output also shows a halving field of 1.15 kV/cm for a rough nonlinear coefficient that is chosen separately and not derived from $b$, and a range from 18750 to 21429 from the rounding of $T_1$ and $T_0$.

## Verification by program

```python
"""Barrett permittivity of a quantum paraelectric at zero temperature.

Result under test:
    eps(T) = C / ((T1/2) coth(T1/(2T)) - T0),  eps(0) = C / (T1/2 - T0)
C  : Curie constant (K)
T1 : hbar*Omega/k_B, with Omega the fixed fluctuation frequency (K)
T0 : classical transition temperature (K)
The independent road diagonalizes the oscillator and averages the force
-a*u + b*u**3 over its thermal density. Lengths there are in units of
sqrt(hbar/(m*Omega)), so that a/(3b) = T0/T1 and C/eps = T1*stiffness/(3b).
"""
import numpy as np
from scipy.constants import epsilon_0, k, e
from scipy.integrate import quad
from scipy.optimize import brentq

C, T1, T0 = 90000.0, 80.0, 35.5


def barrett_denominator(T):
    return 0.5 * T1 / np.tanh(0.5 * T1 / T) - T0


eps_zero = C / (0.5 * T1 - T0)

# Harmonic oscillator on a uniform grid with the sinc kinetic matrix
x = np.linspace(-14.0, 14.0, 201)
dx = x[1] - x[0]
index = np.arange(x.size)
separation = index[:, None] - index[None, :]
safe = np.where(separation == 0, 1, separation)
sign = np.where(separation % 2 == 0, 1.0, -1.0)
kinetic = np.where(separation == 0, np.pi**2 / 6, sign / safe**2) / dx**2
levels, states = np.linalg.eigh(kinetic + np.diag(0.5 * x**2))


def quantum_density(T):
    if T == 0:
        return states[:, 0]**2
    weights = np.exp(-(levels - levels[0]) * T1 / T)
    return states**2 @ (weights / weights.sum())


def classical_density(T):
    density = np.exp(-0.5 * x**2 * T1 / T)
    return density / density.sum()


def averaged_denominator(density, t0=T0):
    """C/eps in K, from the slope of the averaged force."""
    def force(s):
        u = s + x
        return np.sum(density * (-(t0 / T1) * u + u**3 / 3))
    h = 1e-3
    return T1 * (force(h) - force(-h)) / (2 * h)


# Zero-temperature result and the whole temperature law
eps_numeric = C / averaged_denominator(quantum_density(0))
assert abs(eps_numeric / eps_zero - 1) < 2e-5
for T in (4.0, 10.0, 35.5, 80.0, 300.0):
    numeric = averaged_denominator(quantum_density(T))
    assert abs(numeric / barrett_denominator(T) - 1) < 2e-5

# Low- and high-temperature expansions against the averaged force
loss_numeric = 1 - C / averaged_denominator(quantum_density(10)) / eps_numeric
loss_expansion = T1 * np.exp(-T1 / 10) / (0.5 * T1 - T0)
assert abs(loss_numeric / loss_expansion - 1) < 0.02
high_numeric = averaged_denominator(quantum_density(300))
high_expansion = 300 - T0 + T1**2 / (12 * 300)
assert abs(high_numeric - high_expansion) < 0.01

# Classical fluctuations lose stability at T0; quantum ones never do
classical_at_t0 = averaged_denominator(classical_density(T0))
classical_20 = averaged_denominator(classical_density(20.0))
quantum_20 = averaged_denominator(quantum_density(20.0))
assert abs(classical_at_t0) < 1e-3
assert classical_20 < 0 < quantum_20
scan = [averaged_denominator(quantum_density(T)) for T in range(0, 301, 5)]
assert min(scan) > 4.49

# Sensitivity to T0, from the averaged force at shifted T0
ground = quantum_density(0)
slope = (C / averaged_denominator(ground, T0 + 0.01)
         - C / averaged_denominator(ground, T0 - 0.01)) / 0.02
assert abs(slope / (eps_zero**2 / C) - 1) < 1e-4
corners = [C / (0.5 * (T1 + d1) - (T0 + d0))
           for d1 in (-0.5, 0.5) for d0 in (-0.05, 0.05)]

# Neglected dispersion: theta(q)^2 = gap^2 + width^2 q^2 in a unit sphere
gap = 20.0


def mean_inverse(width):
    return quad(lambda q: 3 * q**2 / np.hypot(gap, width * q), 0, 1)[0]


width = brentq(lambda w: mean_inverse(w) - 1 / T1, 1.0, 1000.0)


def thermal_term(q, T):
    theta = np.hypot(gap, width * q)
    return T1**2 / (theta * np.expm1(theta / T))


def branch_thermal(T):
    return quad(lambda q: 3 * q**2 * thermal_term(q, T), 0, 1)[0]


axis = (np.arange(60) + 0.5) / 60
q_grid = np.sqrt(axis[:, None, None]**2 + axis[None, :, None]**2
                 + axis[None, None, :]**2)
q_inside = q_grid[q_grid < 1]
for T in (4.0, 10.0):
    assert abs(np.mean(thermal_term(q_inside, T)) / branch_thermal(T) - 1) < 0.01


def branch_loss(T):
    shift = branch_thermal(T)
    return 100 * shift / (0.5 * T1 - T0 + shift)


def barrett_loss(T):
    return 100 * (1 - C / barrett_denominator(T) / eps_zero)


assert branch_loss(10) > barrett_loss(10)

# Neglected field nonlinearity: E = alpha P + beta P^3, SI units
beta = 8e9
alpha = 1 / (epsilon_0 * eps_zero)
P_half = np.sqrt(alpha / (3 * beta))
E_half = 4 * alpha * P_half / 3


def polarization(E):
    return brentq(lambda P: alpha * P + beta * P**3 - E, -1, 1, xtol=1e-15)


def differential_permittivity(E):
    h = 10.0
    return (polarization(E + h) - polarization(E - h)) / (2 * h * epsilon_0)


assert abs(differential_permittivity(E_half) / eps_zero - 0.5) < 1e-4
field_loss = 100 * (1 - differential_permittivity(1e4) / eps_zero)

# Neglected anisotropy: T0 split, centred on T0, giving a ratio of two
ratio = 2.0
split = brentq(lambda d: (0.5 * T1 - T0 + d / 2)
               / (0.5 * T1 - T0 - d / 2) - ratio, 0.0, 8.0)
eps_high = C / (0.5 * T1 - T0 - split / 2)
eps_low = C / (0.5 * T1 - T0 + split / 2)

print(f"Curie constant C = {C:.0f} K")
print(f"Barrett temperature T1 = {T1:.1f} K")
print(f"Classical transition temperature T0 = {T0:.1f} K")
print(f"Fluctuation quantum k_B T1 = {1000 * k * T1 / e:.2f} meV")
print(f"Zero-point temperature T1/2 = {T1 / 2:.1f} K")
print(f"Denominator at 0 K = {T1 / 2 - T0:.2f} K")
print(f"Relative permittivity at 0 K, formula = {eps_zero:.0f} (no unit)")
print(f"Same from averaged force = {eps_numeric:.1f} (no unit)")
print(f"Absolute permittivity at 0 K = {1e9 * epsilon_0 * eps_zero:.1f} nF/m")
print(f"Curie-Weiss value at 0 K = {C / (0 - T0):.0f} (no unit)")
for T in (4.0, 10.0, 300.0):
    print(f"Barrett permittivity at {T:.0f} K = "
          f"{C / barrett_denominator(T):.1f} (no unit)")
print(f"Curie-Weiss permittivity at 300 K = {C / (300 - T0):.1f} (no unit)")
print(f"Classical denominator at 20 K = {classical_20:.2f} K")
print(f"Quantum denominator at 20 K = {quantum_20:.2f} K")
print(f"Sensitivity d eps/dT0 at 0 K = {slope:.0f} per K")
print("Rounding half-widths used: T1 0.5 K, T0 0.05 K")
print(f"Lowest permittivity from rounding = {min(corners):.0f} (no unit)")
print(f"Highest permittivity from rounding = {max(corners):.0f} (no unit)")
print(f"Dispersing branch: rough gap = {gap:.0f} K")
print(f"Dispersing branch: fitted width = {width:.1f} K")
for T in (4.0, 10.0):
    print(f"Permittivity loss at {T:.0f} K, Barrett = {barrett_loss(T):.2g} %")
    print(f"Permittivity loss at {T:.0f} K, branch = {branch_loss(T):.2g} %")
print(f"Rough nonlinear coefficient beta = {beta:.1e} V m^5/C^3")
print(f"Linear coefficient alpha at 0 K = {alpha:.3e} V m/C")
print(f"Polarization at half permittivity = {100 * P_half:.2f} uC/cm2")
print(f"Field at half permittivity = {E_half / 1e5:.2f} kV/cm")
print(f"Permittivity loss at 0.1 kV/cm = {field_loss:.2f} %")
print(f"Illustrative anisotropy ratio = {ratio:.1f} (no unit)")
print(f"T0 difference between axes for that ratio = {split:.2f} K")
print(f"Permittivities of the two axes = {eps_low:.0f}, {eps_high:.0f} (no unit)")
print("every check passed")
```

It prints:

```
Curie constant C = 90000 K
Barrett temperature T1 = 80.0 K
Classical transition temperature T0 = 35.5 K
Fluctuation quantum k_B T1 = 6.89 meV
Zero-point temperature T1/2 = 40.0 K
Denominator at 0 K = 4.50 K
Relative permittivity at 0 K, formula = 20000 (no unit)
Same from averaged force = 19999.9 (no unit)
Absolute permittivity at 0 K = 177.1 nF/m
Curie-Weiss value at 0 K = -2535 (no unit)
Barrett permittivity at 4 K = 20000.0 (no unit)
Barrett permittivity at 10 K = 19881.4 (no unit)
Barrett permittivity at 300 K = 338.0 (no unit)
Curie-Weiss permittivity at 300 K = 340.3 (no unit)
Classical denominator at 20 K = -15.50 K
Quantum denominator at 20 K = 5.99 K
Sensitivity d eps/dT0 at 0 K = 4444 per K
Rounding half-widths used: T1 0.5 K, T0 0.05 K
Lowest permittivity from rounding = 18750 (no unit)
Highest permittivity from rounding = 21429 (no unit)
Dispersing branch: rough gap = 20 K
Dispersing branch: fitted width = 112.7 K
Permittivity loss at 4 K, Barrett = 3.7e-06 %
Permittivity loss at 4 K, branch = 0.097 %
Permittivity loss at 10 K, Barrett = 0.59 %
Permittivity loss at 10 K, branch = 8 %
Rough nonlinear coefficient beta = 8.0e+09 V m^5/C^3
Linear coefficient alpha at 0 K = 5.647e+06 V m/C
Polarization at half permittivity = 1.53 uC/cm2
Field at half permittivity = 1.15 kV/cm
Permittivity loss at 0.1 kV/cm = 1.30 %
Illustrative anisotropy ratio = 2.0 (no unit)
T0 difference between axes for that ratio = 3.00 K
Permittivities of the two axes = 15000, 30000 (no unit)
every check passed
```
